**Squared-sinc compensation charge: numerical tests and example**

The program treats the normalized density $\rho(r)=\frac{\pi}{2r_c^3}\left[\frac{\sin(\pi r/r_c)}{\pi r/r_c}\right]^2$ inside the cutoff radius $r_c$, and zero outside. For unit charge in atomic units, the results under test are the central potential $V(0)=\mathrm{Cin}(2\pi)/r_c$, the self-energy $U=[1-\mathrm{Si}(2\pi)/(2\pi)+\mathrm{Si}(4\pi)/(4\pi)]/r_c$, and the Fourier transform with leading form $4\pi^2\cos(Gr_c)/(Gr_c)^4$ at large wave number $G$. At two cutoff radii it asserts that direct quadrature reproduces the normalization, the enclosed charge, $V(0)$, the double Coulomb integral and the closed form of the transform. It also asserts the Poisson equation by finite differences, and recovers $V(0)$ and $U$ from reciprocal-space integrals. Further assertions cover the jump of the second derivative at $r_c$, the first corrections to the asymptotic law, and the exponents 3, 4 and 5 for the sine ratio raised to the powers 1, 2 and 3. For $r_c=1.2$ Å and a charge of 0.5 e, the output gives 14.63 eV for a unit test charge at the center and a self-energy of 2.679 eV. It also shows that the leading asymptotic law is poor at $Gr_c=2\pi$ but accurate to about 1% at $Gr_c=16\pi$. Both are points where $\cos(Gr_c)=1$. A quarter period away from $16\pi$ the law misses the transform by about 6% of the envelope.

## Numerical verification

```python
"""
Result under test (atomic units, unit total charge, cutoff radius rc):
  rho(r) = pi/(2 rc^3) * [sin(pi r/rc)/(pi r/rc)]^2 for r < rc, zero outside
  V(0)   = Cin(2 pi)/rc,  Cin(z) = integral_0^z (1 - cos t)/t dt
  U      = [1 - Si(2 pi)/(2 pi) + Si(4 pi)/(4 pi)]/rc   (self-energy)
  rho(G) = [Si(x) - Si(x+2pi)/2 - Si(x-2pi)/2]/x,  x = G rc,
           which tends to 4 pi^2 cos(x)/x^4: envelope exponent 4.
V is the electrostatic potential, G a wave number, Si the sine integral.
"""
import numpy as np
from scipy import constants as const
from scipy.special import sici

PI = np.pi
NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)


def integrate(func, a, b):
    points = 0.5 * (b - a) * NODES + 0.5 * (b + a)
    return 0.5 * (b - a) * np.dot(WEIGHTS, func(points))


def density(r, rc):
    """Normalized density inside the cutoff; np.sinc(t) = sin(pi t)/(pi t)."""
    return PI / (2 * rc**3) * np.sinc(r / rc)**2


def Si(z):
    return sici(z)[0]


def Cin(z):
    return np.euler_gamma + np.log(z) - sici(z)[1]


def enclosed_charge(r, rc):
    return r / rc - np.sin(2 * PI * r / rc) / (2 * PI)


def potential(r, rc):
    return enclosed_charge(r, rc) / r + (Cin(2*PI) - Cin(2*PI*r/rc)) / rc


def transform_closed(x):
    return (Si(x) - 0.5 * Si(x + 2*PI) - 0.5 * Si(x - 2*PI)) / x


def transform_quadrature(G, rc):
    return integrate(lambda r: 4*PI*r**2 * density(r, rc)
                     * np.sinc(G * r / PI), 0, rc)


def potential_quadrature(r, rc):
    inner = integrate(lambda s: 4*PI*s**2 * density(s, rc), 0, r) / r
    outer = integrate(lambda s: 4*PI*s * density(s, rc), r, rc)
    return inner + outer


origin_factor = Cin(2 * PI)
inside_factor = 0.5 * (1 - Si(2*PI)/PI + Si(4*PI)/(2*PI))
energy_factor = 1 - Si(2*PI)/(2*PI) + Si(4*PI)/(4*PI)

# Real-space and reciprocal-space tests at two radii, to test the scaling too.
for rc in (0.7, 1.2):
    charge = integrate(lambda r: 4*PI*r**2 * density(r, rc), 0, rc)
    assert abs(charge - 1) < 1e-12
    uncut = integrate(lambda r: 4*PI*r**2 * density(r, rc), 0, 5*rc)
    assert abs(uncut - 5) < 1e-10      # without the cut the charge grows
    for fraction in (0.2, 0.5, 0.8):
        r = fraction * rc
        partial = integrate(lambda s: 4*PI*s**2 * density(s, rc), 0, r)
        assert abs(partial - enclosed_charge(r, rc)) < 1e-12
        # Poisson equation for r V(r), by central differences
        h = 1e-3 * rc
        second = ((r+h)*potential(r+h, rc) - 2*r*potential(r, rc)
                  + (r-h)*potential(r-h, rc)) / h**2
        source = -4 * PI * r * density(r, rc)
        assert abs(second - source) < 1e-4 * abs(source) + 1e-4 / rc**2
    assert abs(potential(rc, rc) - 1/rc) < 1e-12
    direct_origin = integrate(lambda r: 4*PI*r * density(r, rc), 0, rc)
    assert abs(direct_origin - origin_factor/rc) < 1e-11
    # Double Coulomb integral; the potential is itself found by quadrature
    direct_energy = 0.5 * integrate(
        lambda r: 4*PI*r**2 * density(r, rc)
        * np.array([potential_quadrature(p, rc) for p in r]), 0, rc)
    assert abs(direct_energy - energy_factor/rc) < 1e-10
    inside = 0.5 * integrate(lambda r: np.array([
        integrate(lambda s: 4*PI*s**2 * density(s, rc), 0, p)
        for p in r])**2 / r**2, 0, rc)
    assert abs(inside - inside_factor/rc) < 1e-10
    # Reciprocal space; the omitted tail beyond G rc = 200 is below 1e-7
    G_max = 200 / rc
    G_grid = 0.5 * G_max * (NODES + 1)
    G_weights = 0.5 * G_max * WEIGHTS
    rho_G = np.array([transform_quadrature(G, rc) for G in G_grid])
    assert abs(2/PI * np.dot(G_weights, rho_G) - origin_factor/rc) < 1e-6
    assert abs(np.dot(G_weights, rho_G**2)/PI - energy_factor/rc) < 1e-8
    for x in (0.5, 2*PI, 10.0, 25.0, 100.0):
        assert abs(transform_quadrature(x/rc, rc)
                   - transform_closed(x)) < 1e-12
    # Jump of the second derivative at the cutoff, one-sided difference
    h = 1e-3 * rc
    curvature = (2*density(rc, rc) - 5*density(rc-h, rc)
                 + 4*density(rc-2*h, rc) - density(rc-3*h, rc)) / h**2
    assert abs(curvature * rc**5 / PI - 1) < 1e-3

# Large-G expansion, tested on the defining integral with rc = 1
x = 2 * PI * 40
scaled = transform_quadrature(x, 1.0) * x**4 / (4 * PI**2)
assert abs((scaled - 1) * x**2 - (4*PI**2 - 12)) < 0.05
x = 2 * PI * 40 + PI / 2
assert abs(transform_quadrature(x, 1.0) * x**5 / (12*PI**2) - 1) < 0.005


def measured_exponent(power):
    """Exponent for [sin(pi r)/(pi r)]^power cut at 1, from two points
    where the sine or cosine in the leading law equals 1."""
    phase = 0.0 if power % 2 == 0 else PI / 2
    xs = [2*PI*n + phase for n in (20, 40)]
    values = [abs(integrate(lambda r: r**2 * np.sinc(r)**power
                            * np.sinc(x*r/PI), 0, 1)) for x in xs]
    return -np.log(values[1]/values[0]) / np.log(xs[1]/xs[0])


exponents = {power: measured_exponent(power) for power in (1, 2, 3)}
for power, exponent in exponents.items():
    # finite-G corrections to the slope are below one hundredth
    assert abs(exponent - (power + 2)) < 0.02

# Worked example: round model parameters
rc = 1.2          # angstrom
q = 0.5           # elementary charges
coulomb = const.e / (4*PI*const.epsilon_0) * 1e10             # eV angstrom
kinetic = const.hbar**2 / (2*const.m_e*const.e) * 1e20       # eV angstrom^2
hartree = const.physical_constants["Hartree energy in eV"][0]
V0 = q * coulomb * origin_factor / rc
U = q**2 * coulomb * energy_factor / rc
U_inside = q**2 * coulomb * inside_factor / rc
U_outside = q**2 * coulomb / (2 * rc)
assert abs(U_inside + U_outside - U) < 1e-10

threshold = 1e-4
x_cut = (4 * PI**2 / threshold)**0.25
G_cut = x_cut / rc
x_scan = np.linspace(x_cut, 4*x_cut, 40001)
largest_beyond = np.max(np.abs(transform_closed(x_scan)))

print(f"Euler constant gamma = {np.euler_gamma:.6f}")
print(f"ln(2 pi) = {np.log(2*PI):.6f}")
print(f"Ci(2 pi) = {sici(2*PI)[1]:.6f}")
print(f"Cin(2 pi) = V(0) rc = {origin_factor:.6f} (atomic units, q = 1)")
print(f"Si(2 pi) = {Si(2*PI):.6f}")
print(f"Si(4 pi) = {Si(4*PI):.6f}")
print(f"U rc = {energy_factor:.6f} (atomic units, q = 1)")
print(f"inside part of U rc = {inside_factor:.6f} (atomic units, q = 1)")
print(f"normalization pi/2 = {PI/2:.6f} (in units of 1/rc^3)")
print(f"radial normalization 2 pi^2 = {2*PI**2:.6f} (in units of 1/rc^3)")
print(f"cutoff radius rc = {rc:.2f} angstrom")
print(f"total charge q = {q:.2f} e")
print(f"Coulomb constant e^2/(4 pi eps0) = {coulomb:.5f} eV angstrom")
print(f"density at origin = {q*density(0.0, rc):.5f} e/angstrom^3")
print(f"charge within rc/2 = {q*enclosed_charge(rc/2, rc):.4f} e")
print(f"V(0), unit test charge = {V0:.4f} eV = {V0/hartree:.5f} hartree")
print(f"V(rc), unit test charge = {q*coulomb/rc:.4f} eV")
print(f"self-energy U = {U:.4f} eV = {U/hartree:.5f} hartree")
print(f"field energy inside rc = {U_inside:.4f} eV")
print(f"field energy outside rc = {U_outside:.4f} eV")
print("transform for q = 1 at G rc = 2 pi n, and ratio to leading law:")
for n in (1, 2, 4, 8, 16):
    x = 2 * PI * n
    value = transform_quadrature(x/rc, rc)
    print(f"  n = {n:2d}: G = {x/rc:7.3f} 1/angstrom, rho(G) = {value:.4e}, "
          f"ratio = {value*x**4/(4*PI**2):.4f}")
for power, exponent in exponents.items():
    print(f"measured exponent, sine ratio to power {power}: {exponent:.4f}")
print(f"chosen envelope level = {threshold:.1e} (relative to q)")
print(f"G rc at that level = {x_cut:.3f}")
print(f"G at that level = {G_cut:.3f} 1/angstrom")
print(f"hbar^2/(2 m) = {kinetic:.5f} eV angstrom^2")
print(f"plane-wave kinetic energy at that G = {kinetic*G_cut**2:.1f} eV")
print(f"largest |rho(G)| beyond that G = {largest_beyond:.4e} (q = 1)")
print("finished without a failed check")
```

It prints:

```
Euler constant gamma = 0.577216
ln(2 pi) = 1.837877
Ci(2 pi) = -0.022561
Cin(2 pi) = V(0) rc = 2.437653 (atomic units, q = 1)
Si(2 pi) = 1.418152
Si(4 pi) = 1.492161
U rc = 0.893037 (atomic units, q = 1)
inside part of U rc = 0.393037 (atomic units, q = 1)
normalization pi/2 = 1.570796 (in units of 1/rc^3)
radial normalization 2 pi^2 = 19.739209 (in units of 1/rc^3)
cutoff radius rc = 1.20 angstrom
total charge q = 0.50 e
Coulomb constant e^2/(4 pi eps0) = 14.39965 eV angstrom
density at origin = 0.45451 e/angstrom^3
charge within rc/2 = 0.2500 e
V(0), unit test charge = 14.6256 eV = 0.53748 hartree
V(rc), unit test charge = 5.9999 eV
self-energy U = 2.6790 eV = 0.09845 hartree
field energy inside rc = 1.1791 eV
field energy outside rc = 1.5000 eV
transform for q = 1 at G rc = 2 pi n, and ratio to leading law:
  n =  1: G =   5.236 1/angstrom, rho(G) = 1.0696e-01, ratio = 4.2227
  n =  2: G =  10.472 1/angstrom, rho(G) = 1.9153e-03, ratio = 1.2098
  n =  4: G =  20.944 1/angstrom, rho(G) = 1.0344e-04, ratio = 1.0454
  n =  8: G =  41.888 1/angstrom, rho(G) = 6.2521e-06, ratio = 1.0110
  n = 16: G =  83.776 1/angstrom, rho(G) = 3.8756e-07, ratio = 1.0027
measured exponent, sine ratio to power 1: 3.0007
measured exponent, sine ratio to power 2: 4.0019
measured exponent, sine ratio to power 3: 5.0026
chosen envelope level = 1.0e-04 (relative to q)
G rc at that level = 25.066
G at that level = 20.889 1/angstrom
hbar^2/(2 m) = 3.80998 eV angstrom^2
plane-wave kinetic energy at that G = 1662.4 eV
largest |rho(G)| beyond that G = 1.0352e-04 (q = 1)
finished without a failed check
```
